# Valence-Band Splitting in CuPt-Ordered Alloys: The Two-Thirds Rule and Its Range

## Result

CuPt ordering stacks alternating cation-rich planes along one $\langle111\rangle$ direction of a zinc-blende alloy. That direction becomes special, and the fourfold degenerate top of the valence band splits. Let $\Delta>0$ be the spin-orbit splitting and $\delta$ the crystal-field splitting that ordering would cause without spin-orbit coupling. In the quasi-cubic model the two upper bands at the zone centre are separated by $|E_{12}|$, with

$$E_{12}=\tfrac12\left[\Delta+\delta-\sqrt{(\Delta+\delta)^2-\tfrac83\Delta\delta}\,\right]=\tfrac23\delta-\tfrac29\frac{\delta^2}{\Delta}+\dots$$

The separation is therefore two thirds of the crystal-field splitting when $|\delta|\ll\Delta$. Outside that regime the square root is needed.

Energies are electron energies, so the highest valence band is the one that holes fill first. The model keeps three p-like orbitals with spin, at wave vector $k=0$, in a single ordered domain without misfit strain. The numerical output labels $\Delta$ as "so" and $\delta$ as "cf".

## Stage 1: orbitals without spin

Let $n$ be the unit vector along the ordering axis, $Z'$ the p orbital along $n$, and $X',Y'$ the two perpendicular to it. Without spin, time reversal lets the Hamiltonian in these orbitals be a real symmetric $3\times3$ matrix $M$. The ordered crystal is unchanged by a rotation $Q$ of 120° about $n$, so $QM=MQ$.

Apply this to $n$. Since $Qn=n$, we have $Q(Mn)=M(Qn)=Mn$. The vector $Mn$ is unchanged by the rotation and must lie along $n$. Thus $Z'$ is an eigenstate. In the perpendicular plane, if $e$ is an eigenvector then $Qe$ is another with the same eigenvalue. The two are 120° apart, hence independent, and the whole plane is degenerate.

One energy difference is left. Call it $\delta$, positive when $X',Y'$ lie above $Z'$, and choose the zero of energy so that the trace vanishes:

$$H_{\rm cf}=\delta\left(\tfrac13-|Z'\rangle\langle Z'|\right).$$

The pair sits at $+\delta/3$ and the singlet at $-2\delta/3$. For $\delta=0$ the cubic threefold degeneracy returns, as it should.

## Stage 2: spin-orbit coupling without ordering

The quasi-cubic assumption is that spin-orbit coupling keeps its isotropic form in the ordered alloy:

$$H_{\rm so}=\frac{\Delta}{3}\,L\cdot\sigma .$$

Here $L$ is the orbital angular momentum with $l=1$, in units of $\hbar$, and $\sigma=2s$ is the vector of Pauli matrices. With $J=L+s$, squaring gives $J^2=L^2+s^2+2L\cdot s$, so

$$L\cdot\sigma=j(j+1)-2-\tfrac34 .$$

This equals $\tfrac{15}{4}-\tfrac{11}{4}=1$ for $j=\tfrac32$ and $\tfrac34-\tfrac{11}{4}=-2$ for $j=\tfrac12$. The quartet lies at $\Delta/3$ and the doublet at $-2\Delta/3$. Their distance is $\Delta$, which confirms the factor $\tfrac13$ in $H_{\rm so}$.

## Stage 3: weak ordering

Now let a small $\delta$ act on the quartet. Quantise along $n$ and write $m$ for the eigenvalue of $J_n=J\cdot n$. The orbital with $L_n=0$ is $Z'$, while those with $L_n=\pm1$ are combinations of $X'$ and $Y'$.

The state with $m=\tfrac32$ is $|{+1},\uparrow\rangle$. Applying $J_-=L_-+s_-$ gives

$$\sqrt3\,|\tfrac32,\tfrac12\rangle=\sqrt2\,|0,\uparrow\rangle+|{+1},\downarrow\rangle .$$

The $m=\tfrac32$ state contains no $Z'$. The $m=\tfrac12$ state has $Z'$ weight $\tfrac23$. The field $H_{\rm cf}$ conserves $m$, so it does not mix the four states of the quartet, and the first-order shifts are its expectation values:

$$|m|=\tfrac32:\ \ \frac{\delta}{3},\qquad |m|=\tfrac12:\ \ \frac{\delta}{3}-\frac23\delta=-\frac{\delta}{3}.$$

The states with $-m$ are time-reversed partners and have the same energies. The separation is $\tfrac23\delta$. Its physical origin is now plain: the crystal field pushes down $Z'$, and only two thirds of the lower band is $Z'$.

## Stage 4: arbitrary ordering strength

When $\delta$ is not small, it mixes the $j=\tfrac32$ and $j=\tfrac12$ states that share the same $m$. There is one state with $m=\tfrac32$, so it remains an eigenstate, with energy

$$E_1=\frac{\Delta}{3}+\frac{\delta}{3}.$$

For $m=\tfrac12$ use the basis $|{+1},\downarrow\rangle$, $|0,\uparrow\rangle$. With $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$,

$$L\cdot\sigma=L_n\sigma_n+L_+\sigma_-+L_-\sigma_+ .$$

The diagonal elements of $L\cdot\sigma$ are $-1$ and $0$. The off-diagonal element is $\sqrt2$, because $L_-|{+1}\rangle=\sqrt2|0\rangle$ and $\sigma_+|\downarrow\rangle=|\uparrow\rangle$. Adding the crystal field gives

$$H_{1/2}=\begin{pmatrix}\dfrac{\delta-\Delta}{3}&\dfrac{\sqrt2\Delta}{3}\\[2mm]\dfrac{\sqrt2\Delta}{3}&-\dfrac{2\delta}{3}\end{pmatrix}.$$

The mean of the diagonal elements is $-(\Delta+\delta)/6$. Half their difference is $\tfrac12(\delta-\Delta/3)$. The eigenvalues are the mean plus or minus the square root of

$$\frac14\left(\delta-\frac{\Delta}{3}\right)^2+\frac{2\Delta^2}{9}
=\frac14\left[\delta^2-\frac23\Delta\delta+\frac{\Delta^2}{9}+\frac{8\Delta^2}{9}\right]=\frac{R^2}{4},$$

where $R=\sqrt{\Delta^2+\delta^2-\tfrac23\Delta\delta}$. Hence

$$E_{2}=-\frac{\Delta+\delta}{6}+\frac R2,\qquad E_{3}=-\frac{\Delta+\delta}{6}-\frac R2 .$$

Subtract these from $E_1$. Since $\tfrac13+\tfrac16=\tfrac12$,

$$E_{12}=\tfrac12(\Delta+\delta-R),\qquad E_{13}=\tfrac12(\Delta+\delta+R).$$

Finally, $R^2=(\Delta+\delta)^2-\tfrac83\Delta\delta$, which is the form stated at the start.

**Which bands are on top?** For $\delta>0$, $R<\Delta+\delta$, so $E_1>E_2>E_3$. For $\delta<0$, $R>|\Delta+\delta|$, so $E_{12}<0$ but $E_{13}>0$, and the order is $E_2>E_1>E_3$. In both cases the upper two bands are 1 and 2, separated by $|E_{12}|$.

**Weak-ordering limit.** Put $x=\delta/\Delta$. Then $R/\Delta=\sqrt{1+u}$ with $u=-\tfrac23x+x^2$. Using $\sqrt{1+u}=1+u/2-u^2/8+\dots$ and keeping terms through $x^2$,

$$\frac R\Delta=1-\frac x3+\frac{x^2}{2}-\frac{x^2}{18}+\dots=1-\frac x3+\frac49x^2+\dots$$

$$\frac{E_{12}}{\Delta}=\frac12\left[x+\frac x3-\frac49x^2\right]+\dots=\frac23x-\frac29x^2+\dots$$

The first term agrees with Stage 3. Relative to it, the next term is $-x/3$.

**Strong-ordering limit.** The expression for $E_{12}$ does not change when $\Delta$ and $\delta$ are exchanged. For $\delta\gg\Delta$ it therefore tends to $\tfrac23\Delta$. This can be found directly. A large $\delta$ removes $Z'$ from the upper states, leaving $L_n=\pm1$. Within that pair the transverse part of $L\cdot\sigma$ has no matrix elements, because it changes $L_n$ by one. What remains is $(\Delta/3)L_n\sigma_n$, with values $\pm\Delta/3$. Their separation is $\tfrac23\Delta$, now set by spin-orbit coupling instead of ordering.

## Stage 5: why the rule overestimates

The $Z'$ weight of band 2, called $w$, governs the whole curve. The derivative of an eigenvalue with respect to a parameter is the expectation value of the derivative of the Hamiltonian. So $dE_1/d\delta=\tfrac13$ and $dE_2/d\delta=\tfrac13-w$, giving

$$\frac{dE_{12}}{d\delta}=w=\frac12\left[1-\frac{\delta-\Delta/3}{R}\right].$$

The last form follows by differentiating $E_{12}$, using $dR/d\delta=(\delta-\Delta/3)/R$. At $\delta=0$ it gives $\tfrac12(1+\tfrac13)=\tfrac23$, as before.

Write $v=\delta-\Delta/3$, so that $R^2=v^2+\tfrac89\Delta^2$. The ratio $v/R$ has derivative $\tfrac89\Delta^2/R^3>0$, so $w$ falls steadily as $\delta$ grows. For $\delta>0$ the slope is below $\tfrac23$ throughout, and the true splitting is below $\tfrac23\delta$. By the exchange symmetry it is also below $\tfrac23\Delta$. For $\delta<0$ the slope exceeds $\tfrac23$, and the magnitude of the splitting is larger than the rule says.

## Stage 6: from a splitting back to the crystal field

The sum and product of the two separations are

$$E_{12}+E_{13}=\Delta+\delta,\qquad E_{12}E_{13}=\tfrac14\left[(\Delta+\delta)^2-R^2\right]=\tfrac23\Delta\delta .$$

Thus $g=E_{12}$ obeys $g^2-(\Delta+\delta)g+\tfrac23\Delta\delta=0$. Collecting the terms in $\delta$ gives $\delta(\tfrac23\Delta-g)=g(\Delta-g)$, or

$$\delta=\frac{g(\Delta-g)}{\tfrac23\Delta-g}.$$

For positive $\delta$ this applies when $0<g<\tfrac23\Delta$. As $g\to0$ it becomes $\delta=\tfrac32g$, the rule read backwards. Near the upper end the denominator is small, and an error in $g$ is strongly magnified.

The inversion needs $\Delta$ from elsewhere. Both separations are symmetric in $\Delta$ and $\delta$, so when both are positive, the three level energies alone cannot say which parameter is which. Nor do they fix the sign of $\delta$. A measurement gives $|E_{12}|$, and putting $g=-|E_{12}|$ in the formula yields a second, negative solution. For $\Delta=100$ meV a separation of 12.39 meV fits both $\delta=20.0$ meV and $\delta=-17.6$ meV, and the pair $\Delta=100.45$ meV, $\delta=-17.62$ meV gives the same two level spacings as $\Delta=100$ meV, $\delta=20$ meV. The sign must come from the character of the top band, $|m|=\tfrac32$ or $\tfrac12$.

The same formula locates a chosen error. If the rule is 10 % above the true splitting, then $\tfrac23\delta=1.1g$, or $\delta=1.65g$. Inserting this and cancelling $g$ gives $1.65(\tfrac23\Delta-g)=\Delta-g$. Hence $g=0.1\Delta/0.65=0.154\Delta$ and $\delta=0.254\Delta$.

## Numbers for partly ordered GaInP

Take $\Delta=100$ meV and $\delta=20$ meV, rough round values for a partly ordered GaInP layer on GaAs. Then

$$R=\sqrt{100^2+20^2-\tfrac23(100)(20)}\ \text{meV}=95.22\ \text{meV}.$$

The levels are $E_1=120/3=40.00$ meV, $E_2=-20+47.61=27.61$ meV and $E_3=-20-47.61=-67.61$ meV. The upper separation is

$$E_{12}=40.00-27.61=12.39\ \text{meV}.$$

The rule gives $\tfrac23\times20=13.33$ meV, which is 7.6 % above the model's full result. Including the first correction lowers it by $\tfrac29\times400/100=0.89$ meV to 12.44 meV. The $Z'$ weight of band 2 has already dropped from 0.667 to 0.570. This is also the local sensitivity: a 1 meV change in $\delta$ moves the splitting by about 0.57 meV.

Reading a splitting of 12.39 meV backwards with the rule gives $\delta=18.6$ meV. The full inversion recovers

$$\delta=\frac{12.39\times87.61}{66.67-12.39}\ \text{meV}=20.0\ \text{meV}.$$

For $\delta=-20$ meV, with $\Delta$ unchanged, the separation is 14.16 meV. It exceeds 13.33 meV, as Stage 5 requires.

A strongly ordered alloy is a different case. With a rough $\delta=160$ meV and the same $\Delta$, the full separation is 51 meV, whereas the rule gives 107 meV. The latter even exceeds 67 meV, the model's upper limit for positive $\delta$ at this $\Delta$. The condition $\delta\ll\Delta$ thus concerns the degree of order, not just the choice of alloy.

## Stage 7: effects outside the model

Each effect below is added alone to the example, with $\Delta=100$ meV and $\delta=20$ meV held fixed.

**Misfit strain.** A layer on a (001) substrate with in-plane strain $\epsilon$ also feels a tetragonal field along $c=[001]$. The free surface requires zero normal stress, $C_{11}\epsilon_{zz}+2C_{12}\epsilon=0$, so $\epsilon_{zz}=-2(C_{12}/C_{11})\epsilon$. With deformation potential $b$, defined by the orbital energies $-b(\epsilon_{zz}-\epsilon)$ for $X,Y$ and $2b(\epsilon_{zz}-\epsilon)$ for $Z$, the strain acts like a crystal field $\tau=-3b(\epsilon_{zz}-\epsilon)$ about $c$.

To combine the two fields when both are much smaller than $\Delta$, work in the quartet. Define $A_u=J_u^2-\tfrac54$ for a unit vector $u$. It is $+1$ for $|m|=\tfrac32$ and $-1$ for $|m|=\tfrac12$ along $u$, so $A_u^2=1$. By Stage 3, the fields are $(\delta/3)A_n$ and $(\tau/3)A_c$.

Their anticommutator decides how they add. Let $n=c\cos\theta+e\sin\theta$, with $e$ perpendicular to $c$. Then

$$A_n=A_c\cos^2\theta+A_e\sin^2\theta+\{J_c,J_e\}\sin\theta\cos\theta .$$

For three perpendicular axes $c,e,f$, $A_c+A_e+A_f=J^2-\tfrac{15}{4}=0$. Squaring $A_f=-(A_c+A_e)$ gives $1=2+\{A_c,A_e\}$, so $\{A_c,A_e\}=-1$. The operator $\{J_c,J_e\}$ changes $m$ by one with a factor $m+m'$. This factor vanishes between $m=\tfrac12$ and $-\tfrac12$, so the operator connects states of opposite $A_c$ and anticommutes with $A_c$. Therefore

$$\{A_n,A_c\}=2\cos^2\theta-\sin^2\theta=3\cos^2\theta-1 .$$

Between a $\langle111\rangle$ axis and $[001]$, $\cos^2\theta=\tfrac13$ and the anticommutator is zero. The square of the combined field is $(\delta^2+\tau^2)/9$, and the separation is $\tfrac23\sqrt{\delta^2+\tau^2}$. The splittings add in quadrature.

For rough values $b=-1.8$ eV, $C_{12}/C_{11}=0.5$ and $|\epsilon|=0.1$ %, strain alone gives $2|b|(1+2C_{12}/C_{11})|\epsilon|=7.2$ meV. Quadrature with 12.39 meV predicts 14.33 meV. Full diagonalisation gives 14.44 meV in tension and 14.19 meV in compression. The small difference between the signs lies beyond the quartet approximation, which depends on $\tau^2$. All this holds for an exact (001) surface. On a miscut substrate the angle between the two fields leaves the value $\cos^2\theta=\tfrac13$, the strain gains a shear part, and a cross term linear in the strain appears. With rough values $d=-4.8$ eV for the shear deformation potential and $C_{44}/C_{11}=0.48$, a 6° tilt of the surface normal toward the ordering axis gives 13.7 meV in tension and 14.8 meV in compression.

**Anisotropic spin-orbit coupling.** Suppose the transverse part is weaker by a fraction $a$. Then $L\cdot\sigma$ is replaced by $(1-a)L\cdot\sigma+aL_n\sigma_n$. In the quartet, $L\cdot\sigma$ is constant. The expectation value of $L_n\sigma_n$ is $1$ for $m=\tfrac32$ and $\tfrac13(-1)+\tfrac23(0)=-\tfrac13$ for $m=\tfrac12$. The splitting gains $(a\Delta/3)(\tfrac43)=\tfrac49a\Delta$ to leading order. For $a=0.05$ this is 2.22 meV; full diagonalisation gives a gain of 2.33 meV. A 5 % anisotropy, chosen here for scale, thus matters more than the 0.94 meV error of the rule.

**Finite wave vector.** In cubic axes the Luttinger terms have diagonal elements $-(\hbar^2/2m_e)[(\gamma_1+4\gamma_2)k_i^2+(\gamma_1-2\gamma_2)(k^2-k_i^2)]$ and off-diagonal elements $-(\hbar^2/2m_e)6\gamma_3k_ik_j$. For $k$ along $n$, each $k_i^2=k^2/3$, so the diagonal bracket becomes $\gamma_1k^2$. Since $n_i^2=\tfrac13$, the matrix can be written

$$H_k=-\frac{\hbar^2k^2}{2m_e}\left[(\gamma_1-2\gamma_3)+6\gamma_3|Z'\rangle\langle Z'|\right].$$

The second term adds $6\gamma_3\hbar^2k^2/(2m_e)$ to $\delta$. With rough values $\gamma_1=4.6$, $\gamma_2=1.0$, $\gamma_3=1.7$ and $k=0.1$ nm$^{-1}$, the addition is $10.2\times38.10\times0.01=3.89$ meV, and the separation rises to 14.57 meV. For the same $k$ along $[110]$, perpendicular to the chosen axis $[\bar111]$, it is 11.50 meV. The formula for $E_{12}$ is a zone-centre result.

**Temperature.** With fixed parameters, temperature does not change the levels, but it changes which states holes occupy. For nondegenerate holes at $k=0$, the occupation of a band-2 state relative to a band-1 state is $e^{-E_{12}/k_BT}$: about $6\times10^{-7}$ at 10 K and 0.62 at 300 K. This is a ratio for single states, not for whole bands: summing over all $k$ with the Luttinger terms above gives only about 0.13 holes in band 2 per hole in band 1 at 300 K. A band-1 hole moving along the axis has kinetic energy $k_BT$ at $k=0.14$ nm$^{-1}$ and 0.75 nm$^{-1}$ respectively. The kinetic addition to $\delta$ equals 20 meV at 0.23 nm$^{-1}$, so at room temperature typical holes lie well outside the zone-centre regime. Even at 10 K the shift is not negligible: at $k=0.14$ nm$^{-1}$ along the axis the separation is 16.4 meV instead of 12.39 meV.

## Use for real layers

GaInP grown on GaAs by vapour-phase epitaxy can order partially, and splittings of roughly tens of meV are the relevant scale. The value $\delta=20$ meV serves here as an illustration of partial order; $\delta=160$ meV illustrates much stronger order and is far from the small-field regime. Real layers readily break the assumption of zero misfit, since their lattice constant depends on composition. On an exact (001) substrate a strain of 0.1 % moves the example's splitting by about 2 meV, or 15 %, twice the error of the two-thirds rule. On a substrate tilted 6° toward the ordering axis, as may be used to favour one ordering variant, the shift depends on the sign of the strain: about 11 % in tension and 19 % in compression. If that strain is ignored, using the full square root does not by itself make the inferred $\delta$ accurate. Within the model, for known $\Delta$ and positive $\delta$, a zone-centre splitting below about $0.15\Delta$ keeps the rule within 10 %; above that, the inversion of Stage 6 is the appropriate one. In a real layer a small splitting is not enough: the contributions of strain and spin-orbit anisotropy must also be small compared with the splitting itself. For $\delta=5$ meV and $\Delta=100$ meV, for instance, the model gives 3.3 meV, but a strain of only 0.03 %, which alone would give 2.2 meV, raises the separation to about 3.9 meV.

## Values computed for the example and the checks

```
EXAMPLE: partly ordered GaInP, rough parameters
spin-orbit splitting so = 100.0 meV
crystal-field splitting cf = 20.0 meV, cf/so = 0.20
E1 = 40.000 meV
E2 = 27.610 meV
E3 = -67.610 meV
E12 from diagonalisation = 12.390 meV
E13 from diagonalisation = 107.610 meV
two-thirds rule = 13.333 meV
rule above true E12 by 7.61 %
rule with first correction = 12.444 meV
Z' weight of band 2 = 0.5700 (limit 0.6667)
cf inferred from E12 by the rule = 18.59 meV
cf inferred by full inversion = 20.00 meV
separation for cf = -20.0 meV: 14.160 meV
TABLE: cf/so, E12/so, rule/so, rule excess in %
0.01  0.00664  0.00667  0.34
0.05  0.03277  0.03333  1.72
0.10  0.06437  0.06667  3.56
0.20  0.12390  0.13333  7.61
0.50  0.27129  0.33333  22.87
1.00  0.42265  0.66667  57.74
rule is 10 % too high at cf/so = 0.2538
STRONG ORDERING, rough parameter
cf = 160.0 meV: E12 = 51.05 meV
two-thirds rule there = 106.67 meV
upper limit of E12, 2 so/3 = 66.67 meV
NEGLECTED: misfit strain on (001)
b = -1.8 eV, C12/C11 = 0.5
in-plane strain size = 0.10 %
leading strain splitting alone = 7.20 meV
quadrature sum with E12 = 14.33 meV
full separation, tension = 14.44 meV
full separation, compression = 14.19 meV
NEGLECTED: spin-orbit anisotropy
transverse coupling weaker by 5.0 %
leading estimate of change = 2.22 meV
separation = 14.72 meV, change 2.33 meV
NEGLECTED: finite wave vector
Luttinger g1, g2, g3 = 4.6, 1.0, 1.7
hbar^2/(2m) = 38.10 meV nm^2, k = 0.10 1/nm
addition to cf for k along axis = 3.89 meV
separation, k along axis = 14.57 meV
separation, k across axis = 11.50 meV
k along axis where addition equals cf = 0.227 1/nm
TEMPERATURE: kT, exp(-E12/kT), k with band-1 energy kT on axis
10 K: 0.862 meV, 5.69e-07, 0.137 1/nm
300 K: 25.852 meV, 6.19e-01, 0.752 1/nm
```
